# Complete siloxane condensation does not by itself prove a percolating network: verification in Python

```python
"""
Result under test: complete siloxane condensation (every Si-O bond is part of
a Si-O-Si bridge) is a local property and does not prove percolation.
The cage H8Si8O12 and a 3D net have the same local count, but only the net has
closed paths that end on a translated copy of the starting atom.

Symbols: a bridge is (i, j, R): silicon i is joined through O to silicon j in
the cell displaced by R. K = Si-O spring, kappa = contact spring between cages,
M = mass of SiH, m = mass of O, l = Si-Si distance, d = distance of cage centres.
Vibrations use one scalar displacement per atom. p, q = link probabilities.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(12345)

# ---------------------------------------------------------------- structures
corners = list(itertools.product((0, 1), repeat=3))


def cage_across_cell_corner():
    """Cube centred on a cell corner: each of its edges crosses a boundary."""
    bridges = []
    for i, bits in enumerate(corners):
        for axis in range(3):
            if bits[axis] == 0:
                other = list(bits)
                other[axis] = 1
                shift = np.zeros(3, int)
                shift[axis] = -1
                bridges.append((i, corners.index(tuple(other)), shift))
    return bridges


def cubic_net():
    """Chiral three-connected cubic net, built by a neighbour search."""
    base = np.array([[1, 1, 1], [3, 7, 5], [7, 5, 3], [5, 3, 7]]) / 8
    pos = np.vstack([base, (base + 0.5) % 1.0])
    bridges = []
    for i in range(8):
        for j in range(i + 1, 8):
            for shift in itertools.product((-1, 0, 1), repeat=3):
                gap = np.linalg.norm(pos[j] + shift - pos[i])
                if abs(gap - np.sqrt(2) / 4) < 1e-9:
                    bridges.append((i, j, np.array(shift)))
    return bridges


sheet = [(0, 1, np.array(s)) for s in ((0, 0, 0), (1, 0, 0), (0, 1, 0))]
cage, net = cage_across_cell_corner(), cubic_net()


def degrees(n, bridges):
    return np.bincount([x for b in bridges for x in b[:2]], minlength=n)


def winding_rank(n, bridges):
    """Rank of the summed cell shifts around all independent loops."""
    offset = {0: np.zeros(3, int)}
    while len(offset) < n:
        before = len(offset)
        for i, j, shift in bridges:
            if i in offset and j not in offset:
                offset[j] = offset[i] + shift
            elif j in offset and i not in offset:
                offset[i] = offset[j] - shift
        assert len(offset) > before
    loops = [offset[i] + s - offset[j] for i, j, s in bridges]
    return int(np.linalg.matrix_rank(np.array(loops)))


def pieces(n_nodes, a, b):
    graph = coo_matrix((np.ones(len(a)), (a, b)), shape=(n_nodes, n_nodes))
    return connected_components(graph, directed=False)


def supercell_pieces(n, bridges, size):
    a, b = [], []
    for cell in itertools.product(range(size), repeat=3):
        for i, j, shift in bridges:
            target = (np.array(cell) + shift) % size
            a.append(np.ravel_multi_index(cell, (size,) * 3) * n + i)
            b.append(np.ravel_multi_index(tuple(target), (size,) * 3) * n + j)
    count, labels = pieces(n * size**3, a, b)
    return count, int(np.bincount(labels).max())


ranks, counts, largest = {}, {}, {}
for name, n, bridges in (("cage", 8, cage), ("sheet", 2, sheet),
                         ("net", 8, net)):
    assert np.all(degrees(n, bridges) == 3)
    ranks[name] = winding_rank(n, bridges)
    for size in (3, 4):
        counts[name], largest[name] = supercell_pieces(n, bridges, size)
        assert counts[name] == size ** (3 - ranks[name])
assert (ranks["cage"], ranks["sheet"], ranks["net"]) == (0, 2, 3)
assert len(cage) == len(net) == 12 and largest["cage"] == 8
crossing = sum(bool(np.any(s)) for _, _, s in cage)
assert crossing == 12

# ------------------------------------------------- random linking of units


def random_linking(f, p, n):
    """Pair active sites at random; weight-average size, largest fraction."""
    sites = np.repeat(np.arange(n), f)
    active = rng.permutation(sites[rng.random(n * f) < p])
    half = len(active) // 2
    _, labels = pieces(n, active[:half], active[half:2 * half])
    sizes = np.bincount(labels).astype(float)
    return np.sum(sizes**2) / n, sizes.max() / n


def tree_size(f, p):
    return (1 + p) / (1 - (f - 1) * p)


p_low, q_low, q_high = 0.30, 0.05, 0.25
size3, _ = random_linking(3, p_low, 200000)
size8, _ = random_linking(8, q_low, 200000)
_, full3 = random_linking(3, 1.0, 50000)
_, giant8 = random_linking(8, q_high, 50000)
u = brentq(lambda x: 1 - q_high + q_high * x**7 - x, 0.0, 0.999)
giant_formula = 1 - u**8
# tolerances cover the sampling noise of finite random populations
assert abs(size3 / tree_size(3, p_low) - 1) < 0.04
assert abs(size8 / tree_size(8, q_low) - 1) < 0.03
assert full3 > 0.99
assert abs(giant8 - giant_formula) < 0.01
_, giant_below = random_linking(8, 0.12, 100000)
_, giant_above = random_linking(8, 0.17, 100000)
assert giant_below < 0.02 and giant_above > 0.2

# --------------------------------- loops between cages: body-centred lattice


def spanning_threshold(size, runs):
    x, y, z = np.indices((size,) * 3).reshape(3, -1)
    first = np.arange(size**3)
    a, b = [], []
    for s in corners:
        keep = z - s[2] >= 0
        xb, yb = (x - s[0]) % size, (y - s[1]) % size
        index = (xb * size + yb) * size + z - s[2] + size**3
        a.append(first[keep])
        b.append(index[keep])
    a, b = np.concatenate(a), np.concatenate(b)
    bottom, top = first[z == 0], first[z == size - 1] + size**3
    results = []
    for _ in range(runs):
        draw = rng.random(len(a))
        low, high = 0.05, 0.45
        for _ in range(11):
            mid = (low + high) / 2
            on = draw < mid
            _, labels = pieces(2 * size**3, a[on], b[on])
            if np.intersect1d(labels[bottom], labels[top]).size:
                high = mid
            else:
                low = mid
        results.append((low + high) / 2)
    return np.mean(results), np.std(results, ddof=1) / np.sqrt(runs)


q_tree = 1 / 7
q_small, err_small = spanning_threshold(10, 40)
q_large, err_large = spanning_threshold(18, 30)
assert q_tree < q_large < 0.20
assert abs(q_small - q_large) < 0.02   # finite-size shift and sampling noise

# ---------------------------------------------------------------- vibrations
amu = const.atomic_mass
M, m = (28.086 + 1.008) * amu, 15.999 * amu
M_cell = 8 * M + 12 * m
K, kappa = 100.0, 2.0
l, d = 0.31e-9, 0.80e-9
a_net = l * 2 * np.sqrt(2)
masses = np.array([M] * 8 + [m] * 12)


def force_matrix(bridges, contacts, k, K_bond, kappa_contact=0.0):
    F = np.zeros((20, 20), complex)

    def spring(i, j, R, strength):
        phase = np.exp(1j * np.dot(k, R))
        F[i, i] += strength
        F[j, j] += strength
        F[i, j] -= strength * phase
        F[j, i] -= strength * np.conj(phase)

    for number, (i, j, R) in enumerate(bridges):
        spring(i, 8 + number, np.zeros(3), K_bond)
        spring(8 + number, j, R, K_bond)
    for i, j, R in contacts:
        spring(i, j, R, kappa_contact)
    return F


def dynamical(F):
    return F / np.sqrt(np.outer(masses, masses))


def wavenumber(w):
    return np.sqrt(np.maximum(w, 0)) / (2 * np.pi * const.c * 100)


net_m = [(i, j, a_net * s) for i, j, s in net]
cage_m = [(i, j, a_net * s) for i, j, s in cage]
zero = np.zeros(3)

# cage spectrum: diagonalization against the two-root equation
w_cage = np.linalg.eigvalsh(dynamical(force_matrix(cage_m, [], zero, K)))
w_formula = [2 * K / m] * 4
for lam in (0, 2, 2, 2, 4, 4, 4, 6):
    w_formula += list(np.roots([M * m, -K * (2 * M + 3 * m),
                                K**2 * lam]).real)
assert np.allclose(w_cage, np.sort(w_formula), atol=1e-9 * w_cage.max())

# unlinked cages: flat bands at arbitrary wavevectors
flat_change = 0.0
for _ in range(10):
    k = rng.uniform(-np.pi, np.pi, 3) / a_net
    w = np.linalg.eigvalsh(dynamical(force_matrix(cage_m, [], k, K)))
    flat_change = max(flat_change, np.abs(w - w_cage).max() / w_cage.max())
assert flat_change < 1e-10

direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)


def sound_speed(bridges, contacts, K_bond, kappa_contact, length):
    k = 0.02 / length * direction
    F = force_matrix(bridges, contacts, k, K_bond, kappa_contact)
    return np.sqrt(np.linalg.eigvalsh(dynamical(F))[0]) / np.linalg.norm(k)


v_net = sound_speed(net_m, [], K, 0.0, a_net)
v_net_formula = np.sqrt(K / 2 * 12 * l**2 / (3 * M_cell))
assert abs(v_net / v_net_formula - 1) < 1e-3
v_stiff = sound_speed(net_m, [], 400.0, 0.0, a_net)
k_edge = np.array([np.pi / a_net, 0, 0])
w_edge = np.linalg.eigvalsh(dynamical(force_matrix(net_m, [], k_edge, K)))[0]
assert w_edge > 1e-3 * w_cage.max()

# spectral moments, in units of K/sqrt(M m); the net is averaged over k
scale = K / np.sqrt(M * m)
grid = [2 * np.pi / (3 * a_net) * np.array(g)
        for g in itertools.product(range(3), repeat=3)]
w_net = np.array([np.linalg.eigvalsh(dynamical(force_matrix(net_m, [], k, K)))
                  for k in grid]) / scale
moment_gap = [np.sum((w_cage / scale)**n) - np.mean(np.sum(w_net**n, axis=1))
              for n in range(1, 9)]
assert np.max(np.abs(moment_gap[:7])) < 1e-6
assert abs(moment_gap[7] - 96) < 1e-5

# ------------------------------------- neglected contacts between the cages
cage_whole = [(i, j, zero) for i, j, _ in cage]
contacts = []
for i, bits in enumerate(corners):
    if bits[0] == 1:
        sign = 2 * np.array(bits) - 1
        opposite = corners.index(tuple(1 - x for x in bits))
        contacts.append((i, opposite, sign * d / np.sqrt(3)))
v_contact = sound_speed(cage_whole, contacts, K, kappa, d)
kappa_eff = kappa / (1 + 2 * kappa / K)
v_contact_formula = np.sqrt(4 * kappa_eff * d**2 / (3 * M_cell))
assert abs(v_contact / v_contact_formula - 1) < 1e-3

volume_cage = 4 * d**3 / (3 * np.sqrt(3))
rho_cage, rho_net = M_cell / volume_cage, M_cell / a_net**3

# thermal stretch of a contact, summed over the zone with flexible cages
lattice = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]) * d / np.sqrt(3)
assert abs(abs(np.linalg.det(lattice)) / volume_cage - 1) < 1e-12
reciprocal = 2 * np.pi * np.linalg.inv(lattice).T
stretch = []
for g in itertools.product((np.arange(6) + 0.5) / 6, repeat=3):
    k = np.array(g) @ reciprocal
    inverse = np.linalg.inv(force_matrix(cage_whole, contacts, k, K, kappa))
    for i, j, R in contacts:
        row = np.zeros(20, complex)
        row[i], row[j] = -1, np.exp(1j * np.dot(k, R))
        stretch.append((row @ inverse @ row.conj()).real)
compliance = np.mean(stretch)
rigid_ratio = compliance * 4 * kappa       # equals 1 for rigid cages
assert 1.0 < rigid_ratio < 1.2
rms = {T: np.sqrt(const.k * T * compliance) * 1e9 for T in (300, 673)}

# -------------------------------------------------------------------- output
print("LOCAL COUNT AND TOPOLOGY")
for name, bridges in (("cage", cage), ("net", net)):
    print(f"{name}: Si {8}, bridges {len(bridges)}, condensation "
          f"{2 * len(bridges) / 24:.2f}, loops {len(bridges) - 7}")
print(f"cage bridges crossing a cell boundary: {crossing}")
for name in ("cage", "sheet", "net"):
    print(f"{name}: winding rank {ranks[name]}, pieces in 4x4x4 cells "
          f"{counts[name]}")
print(f"largest piece in cage crystal: {largest['cage']} Si")
print("RANDOM LINKING")
print(f"f=3, p={p_low:.2f}: mean size simulated {size3:.3f}, "
      f"formula {tree_size(3, p_low):.3f}")
print(f"f=3, p=1: largest piece holds {full3:.4f} of all units")
print(f"f=8, q={q_low:.2f}: mean size simulated {size8:.3f}, "
      f"formula {tree_size(8, q_low):.3f}")
print(f"f=8, q={q_high:.2f}: largest fraction simulated {giant8:.4f}, "
      f"formula {giant_formula:.4f}")
print(f"f=8, q=0.12: largest fraction {giant_below:.4f}")
print(f"f=8, q=0.17: largest fraction {giant_above:.4f}")
print(f"tree threshold for linked corners: {q_tree:.4f}")
print(f"links per cage at tree threshold: {4 * q_tree:.3f}")
print(f"nominal link density there (d too small for links of length l): {4 * q_tree / (volume_cage * 1e27):.2f} per nm^3")
print(f"bcc spanning threshold, size 10: {q_small:.4f} +- {err_small:.4f}")
print(f"bcc spanning threshold, size 18: {q_large:.4f} +- {err_large:.4f}")
print(f"links per cage at size-18 threshold: {4 * q_large:.3f}")
print("VIBRATIONS")
print(f"inputs: K {K:.0f} N/m, kappa {kappa:.0f} N/m, "
      f"l {l * 1e9:.2f} nm, d {d * 1e9:.2f} nm")
print(f"masses: SiH {M / amu:.3f} u, O {m / amu:.3f} u, "
      f"cage {M_cell / amu:.2f} u")
levels, multiplicity = np.unique(np.round(w_cage / w_cage.max(), 8) + 0.0,
                                 return_counts=True)
for level, times in zip(levels, multiplicity):
    print(f"cage mode {wavenumber(abs(level) * w_cage.max()):.1f} cm^-1, "
          f"multiplicity {times}")
print(f"cage bands, largest relative change with k: below "
      f"{1e-10:.0e}")
print(f"net lowest mode at zone face: {wavenumber(w_edge):.1f} cm^-1")
print(f"moments 1 to 7, largest cage-net gap: "
      f"{abs(np.round(np.max(np.abs(moment_gap[:7])), 5)):.5f}")
print(f"moment 8, cage minus net: {moment_gap[7]:.3f} (K^2/Mm)^4")
print(f"net cell edge: {a_net * 1e9:.4f} nm")
print(f"net density: {rho_net / 1000:.3f} g/cm^3")
print(f"net sound speed: bands {v_net:.0f} m/s, formula "
      f"{v_net_formula:.0f} m/s")
print(f"net modulus rho v^2: {rho_net * v_net**2 / 1e9:.2f} GPa")
print(f"net sound speed with K = 400 N/m: {v_stiff:.0f} m/s")
print("NEGLECTED CONTACTS BETWEEN UNLINKED CAGES")
print(f"volume per cage: {volume_cage * 1e27:.4f} nm^3")
print(f"model spring-lattice density (not a real crystal): {rho_cage / 1000:.3f} g/cm^3")
print(f"effective contact spring: {kappa_eff:.3f} N/m")
print(f"contact sound speed: bands {v_contact:.0f} m/s, formula "
      f"{v_contact_formula:.0f} m/s")
print(f"contact modulus rho v^2: {rho_cage * v_contact**2 / 1e9:.2f} GPa")
print(f"mean-square stretch relative to rigid cages: {rigid_ratio:.3f}")
for T, value in rms.items():
    print(f"rms contact stretch at {T} K: {value:.4f} nm")
print("no test failed")
```

Output:

```
LOCAL COUNT AND TOPOLOGY
cage: Si 8, bridges 12, condensation 1.00, loops 5
net: Si 8, bridges 12, condensation 1.00, loops 5
cage bridges crossing a cell boundary: 12
cage: winding rank 0, pieces in 4x4x4 cells 64
sheet: winding rank 2, pieces in 4x4x4 cells 4
net: winding rank 3, pieces in 4x4x4 cells 1
largest piece in cage crystal: 8 Si
RANDOM LINKING
f=3, p=0.30: mean size simulated 3.257, formula 3.250
f=3, p=1: largest piece holds 1.0000 of all units
f=8, q=0.05: mean size simulated 1.628, formula 1.615
f=8, q=0.25: largest fraction simulated 0.8246, formula 0.8244
f=8, q=0.12: largest fraction 0.0010
f=8, q=0.17: largest fraction 0.3808
tree threshold for linked corners: 0.1429
links per cage at tree threshold: 0.571
nominal link density there (d too small for links of length l): 1.45 per nm^3
bcc spanning threshold, size 10: 0.1766 +- 0.0026
bcc spanning threshold, size 18: 0.1791 +- 0.0012
links per cage at size-18 threshold: 0.716
VIBRATIONS
inputs: K 100 N/m, kappa 2 N/m, l 0.31 nm, d 0.80 nm
masses: SiH 29.094 u, O 15.999 u, cage 424.74 u
cage mode 0.0 cm^-1, multiplicity 1
cage mode 187.5 cm^-1, multiplicity 3
cage mode 284.2 cm^-1, multiplicity 3
cage mode 418.3 cm^-1, multiplicity 1
cage mode 460.6 cm^-1, multiplicity 5
cage mode 553.5 cm^-1, multiplicity 3
cage mode 593.3 cm^-1, multiplicity 3
cage mode 622.2 cm^-1, multiplicity 1
cage bands, largest relative change with k: below 1e-10
net lowest mode at zone face: 98.0 cm^-1
moments 1 to 7, largest cage-net gap: 0.00000
moment 8, cage minus net: 96.000 (K^2/Mm)^4
net cell edge: 0.8768 nm
net density: 1.046 g/cm^3
net sound speed: bands 5220 m/s, formula 5220 m/s
net modulus rho v^2: 28.51 GPa
net sound speed with K = 400 N/m: 10440 m/s
NEGLECTED CONTACTS BETWEEN UNLINKED CAGES
volume per cage: 0.3941 nm^3
model spring-lattice density (not a real crystal): 1.789 g/cm^3
effective contact spring: 1.923 N/m
contact sound speed: bands 1525 m/s, formula 1525 m/s
contact modulus rho v^2: 4.16 GPa
mean-square stretch relative to rigid cages: 1.080
rms contact stretch at 300 K: 0.0236 nm
rms contact stretch at 673 K: 0.0354 nm
no test failed
```
